\section*{Triangular barrier of the planar-doped diode}

A sheet of negatively charged acceptors between two undoped layers, with an n$^+$ contact on each outer side, bends the conduction band edge into a triangle. The problems below derive the height of this triangle, its response to a voltage, and the corrections from depleted contacts and from a sheet of finite thickness. The last problem applies the result to a symmetric GaAs barrier.

\subsection*{Conventions and premises}

\begin{itemize}
\item The layer order along $x$ is n$^+$ (side 1), undoped layer of thickness $L_1$, acceptor sheet at $x=0$, undoped layer of thickness $L_2$, n$^+$ (side 2). The contacts begin at $x=-L_1$ and $x=L_2$.
\item $q>0$ is the elementary charge. The permittivity $\varepsilon=\varepsilon_r\varepsilon_0$ is the same in all layers.
\item The sheet holds $N_s$ acceptors per area. Each carries the charge $-q$, and no holes compensate them: the sheet is fully depleted.
\item The undoped layers carry no charge, and all quantities depend on $x$ alone.
\item $\psi$ is the electrostatic potential and $F=-d\psi/dx$ the field, positive along $+x$. The composition is uniform, so the conduction band edge is $E_c=-q\psi+\text{const}$.
\item $V$ is the potential of the neutral part of side 2 minus that of side 1. The two contacts have the same doping, so $V$ is also the applied voltage. Side 2 is positive for $V>0$.
\item $\phi_1$ is the potential in the neutral part of side 1 minus the lowest potential in the barrier. An electron at the band edge of side 1 therefore needs the energy $q\phi_1$ to reach the top. The height seen from side 2 is $\phi_2$, defined in the same way.
\end{itemize}

The two heights refer to the same barrier top, so their difference is the voltage:
\begin{equation}
\phi_2=\phi_1+V .
\label{eq:diff}
\end{equation}

Both heights are measured from the band edge in the contact, and not from its Fermi level.

\subsection*{Problem 1: How does the sheet divide its field lines?}

Treat the contacts as ideal conductors whose charge sits in the planes $x=-L_1$ and $x=L_2$. Find the relation between the fields $F_1$ and $F_2$ in the two undoped layers, and express both through the positive charge on the contacts.

\textbf{Solution.} Gauss's law in one dimension reads $\varepsilon\,dF/dx=\rho$. In the undoped layers $\rho=0$, so $F_1$ and $F_2$ are constants. Integration across the sheet collects its charge per area, $-qN_s$:
\begin{equation}
\varepsilon\,(F_2-F_1)=-qN_s .
\label{eq:jump}
\end{equation}

Let the contacts carry the charges $+qn_1$ and $+qn_2$ per area. The field inside each contact is zero. Gauss's law across the plane $x=-L_1$ gives $\varepsilon F_1=qn_1$, and across $x=L_2$ it gives $-\varepsilon F_2=qn_2$. Hence
\begin{equation}
F_1=\frac{qn_1}{\varepsilon},\qquad
F_2=-\frac{qn_2}{\varepsilon},\qquad
n_1+n_2=N_s .
\label{eq:shares}
\end{equation}

The last relation is Eq.~\eqref{eq:jump} in new variables. It states that the diode as a whole is neutral. We call $n_1$ and $n_2$ the shares of the sheet charge. For positive shares both fields point towards the sheet, the potential has its minimum there, and the electron energy has its maximum there.

\subsection*{Problem 2: How high is the barrier without a voltage?}

Find the shares and the barrier height for $V=0$. Then keep $d=L_1+L_2$ fixed and find the sheet position that gives the highest barrier.

\textbf{Solution.} The potential falls by $F_1L_1$ from side 1 to the sheet and rises by $-F_2L_2$ from the sheet to side 2. Without a voltage the two amounts are equal:
\begin{equation}
n_1L_1=n_2L_2 .
\end{equation}

Together with $n_1+n_2=N_s$ this gives
\begin{equation}
n_1=\frac{N_sL_2}{L_1+L_2},\qquad
n_2=\frac{N_sL_1}{L_1+L_2}.
\end{equation}

The nearer contact takes the larger share. The height $\phi_0=F_1L_1$ is
\begin{equation}
\phi_0=\frac{qN_s}{\varepsilon}\,\frac{L_1L_2}{L_1+L_2}.
\label{eq:phi0}
\end{equation}

For the position of the sheet, use $4L_1L_2=(L_1+L_2)^2-(L_1-L_2)^2$:
\begin{equation}
\phi_0=\frac{qN_s}{4\varepsilon}\left[d-\frac{(L_1-L_2)^2}{d}\right].
\end{equation}

The bracket is largest for $L_1=L_2$. The central sheet thus gives the highest barrier at fixed $d$, with $\phi_0=qN_sd/(4\varepsilon)$. A small displacement from the centre lowers it in second order.

\subsection*{Problem 3: How does a voltage tilt the triangle?}

Find $\phi_1$ and $\phi_2$ at a voltage $V$, still with ideal contacts. Between which voltages does the barrier top stay at the sheet?

\textbf{Solution.} The two height relations are now $\phi_1=F_1L_1$ and $\phi_1+V=-F_2L_2$. Insert the fields into Eq.~\eqref{eq:jump}:
\begin{equation}
\frac{\phi_1}{L_1}+\frac{\phi_1+V}{L_2}=\frac{qN_s}{\varepsilon}.
\end{equation}

Multiplication by $L_1L_2/(L_1+L_2)$ isolates the height:
\begin{equation}
\phi_1=\frac{qN_s}{\varepsilon}\,\frac{L_1L_2}{L_1+L_2}
-V\,\frac{L_1}{L_1+L_2}.
\label{eq:main}
\end{equation}

With Eq.~\eqref{eq:diff} the height from the other side is
\begin{equation}
\phi_2=\phi_0+V\,\frac{L_2}{L_1+L_2}.
\end{equation}

The voltage therefore divides as on a ruler. The fraction $L_1/(L_1+L_2)$ lowers the barrier for electrons from side 1, and the remaining fraction raises it for electrons from side 2. A sheet close to side 1 makes $\phi_1$ insensitive to $V$ and gives $\phi_2$ nearly the full voltage.

The top stays at the sheet while both shares are positive. Since $\phi_1=qn_1L_1/\varepsilon$ and $\phi_2=qn_2L_2/\varepsilon$, this means $\phi_1>0$ and $\phi_2>0$, or
\begin{equation}
-\frac{qN_sL_1}{\varepsilon}<V<\frac{qN_sL_2}{\varepsilon}.
\label{eq:range}
\end{equation}

At the upper limit the field in layer 1 vanishes and the barrier seen from side 1 is gone. At the lower limit the same happens on side 2.

\subsection*{Problem 4: What does a depleted contact add on one side?}

Replace the ideal contact on side 1 by an n$^+$ layer with $N_D$ ionised donors per volume. Use the depletion approximation: next to the undoped layer a zone of width $w_1$ has lost all its electrons, and the contact is neutral beyond it. Express $\phi_1$ through the share $n_1$.

\textbf{Solution.} The positive charge $qn_1$ is now spread over the zone, so
\begin{equation}
w_1=\frac{n_1}{N_D}.
\end{equation}

The field is zero at the neutral edge of the zone. It grows linearly and reaches $F_1=qn_1/\varepsilon$ at $x=-L_1$. Its mean over the zone is $F_1/2$, and the potential falls there by $F_1w_1/2$. The undoped layer adds $F_1L_1$ as before:
\begin{equation}
\phi_1=\frac{qn_1}{\varepsilon}\left(L_1+\frac{n_1}{2N_D}\right).
\label{eq:oneside}
\end{equation}

The depleted zone acts on the height like an extra undoped layer of half its width. The half comes from the mean field. For a given share, the effective length of side 1 is
\begin{equation}
L_1^*=L_1+\frac{n_1}{2N_D}.
\end{equation}

The same steps on side 2, with the same $N_D$, give $L_2^*=L_2+n_2/(2N_D)$ and $\phi_2=qn_2L_2^*/\varepsilon$.

\subsection*{Problem 5: What are the shares when both contacts deplete?}

The effective lengths contain the shares, and the shares depend on the lengths. Solve this loop for equal $N_D$ on both sides. Then find the slope $d\phi_1/dV$.

\textbf{Solution.} Insert the two heights into $\phi_2-\phi_1=V$:
\begin{equation}
n_2L_2-n_1L_1+\frac{n_2^2-n_1^2}{2N_D}=\frac{\varepsilon V}{q}.
\end{equation}

The squares look like a quadratic equation, but $n_2^2-n_1^2=(n_2+n_1)(n_2-n_1)=N_s(n_2-n_1)$. The equation is linear in the shares. With $n_2=N_s-n_1$ it yields
\begin{equation}
n_1=\frac{N_s\left(L_2+\dfrac{N_s}{2N_D}\right)-\dfrac{\varepsilon V}{q}}
{L_1+L_2+\dfrac{N_s}{N_D}} .
\label{eq:n1}
\end{equation}

Equation~\eqref{eq:oneside} then gives the height. The form of Eq.~\eqref{eq:main} survives: $\phi_1/L_1^*+(\phi_1+V)/L_2^*=qN_s/\varepsilon$ still holds, so
\begin{equation}
\phi_1=\frac{qN_s}{\varepsilon}\,\frac{L_1^*L_2^*}{L_1^*+L_2^*}
-V\,\frac{L_1^*}{L_1^*+L_2^*}.
\end{equation}

Here the lengths $L_1^*$ and $L_2^*$ themselves change with $V$. To obtain the slope, differentiate Eq.~\eqref{eq:oneside} and use $dn_1/dV$ from Eq.~\eqref{eq:n1}:
\begin{equation}
\frac{d\phi_1}{dV}=-\frac{L_1+w_1}{L_1+L_2+w_1+w_2},
\qquad w_1+w_2=\frac{N_s}{N_D}.
\label{eq:slope}
\end{equation}

The height contains half the depletion width, while the slope contains the full width. The reason is the place of the added charge: a small change of $V$ changes the charge at the outer edges of the depleted zones, at the distances $L_1+w_1$ and $L_2+w_2$ from the sheet.

The solution requires $0\le n_1\le N_s$. Equation~\eqref{eq:n1} turns this into the voltage range
\begin{equation}
-\frac{qN_s}{\varepsilon}\left(L_1+\frac{N_s}{2N_D}\right)\le V\le
\frac{qN_s}{\varepsilon}\left(L_2+\frac{N_s}{2N_D}\right).
\end{equation}

\subsection*{Problem 6: What changes if the sheet has a thickness?}

Spread the $N_s$ acceptors evenly over $-t/2<x<t/2$, with $t/2$ smaller than $L_1$ and $L_2$. The lengths $L_1$ and $L_2$ still count from $x=0$. Find the new height.

\textbf{Solution.} First check the shares. Inside the acceptor layer the field runs linearly from $F_1$ to $F_2$, and its integral is $t(F_1+F_2)/2$. The thin sheet has the field $F_1$ over $t/2$ and $F_2$ over $t/2$, with the same integral. Outside the layer nothing has changed. The same shares thus belong to the same voltage, and Eq.~\eqref{eq:n1} remains valid.

The top of the barrier lies where the field passes through zero. From the left edge of the layer this takes the distance $tn_1/N_s$, so the top is at
\begin{equation}
x_{\text{top}}=\frac{t\,(n_1-n_2)}{2N_s}.
\end{equation}

Up to this point the field has the mean $F_1/2$, and the potential falls by $F_1tn_1/(2N_s)$. For the thin sheet the fall between $x=-t/2$ and the sheet was $F_1t/2$. The difference is
\begin{equation}
\Delta\phi=\frac{F_1t}{2}\left(\frac{n_1}{N_s}-1\right)
=-\frac{q\,t\,n_1n_2}{2\varepsilon N_s}.
\label{eq:round}
\end{equation}

The spread rounds the tip and lowers it. The expression is symmetric in the shares, as it must be: both heights end at the same top and lose the same amount. Together with the depleted contacts,
\begin{equation}
\phi_1=\frac{qn_1}{\varepsilon}\left(L_1+\frac{n_1}{2N_D}-\frac{t\,n_2}{2N_s}\right).
\label{eq:full}
\end{equation}

\subsection*{Problem 7: The symmetric GaAs barrier}

A GaAs diode at 300 K has $L_1=L_2=L$ with $L=$ 50 nm. The static dielectric constant is 12.87 (compiled value, Rakita 2019). The model assumes a sheet density $N_s=$ 1.5 × 10¹² cm$^{-2}$, a contact doping $N_D=$ 2 × 10¹⁸ cm$^{-3}$ and an acceptor layer of thickness $t=$ 4 nm. Write $\phi_1$ in closed form and evaluate it at $V=0$, 0.2 V and 0.4 V. Check the voltage range and the absence of holes.

\textbf{Solution.} \emph{Ideal triangle.} For equal lengths Eq.~\eqref{eq:main} becomes
\begin{equation}
\phi_1=\frac{qN_sL}{2\varepsilon}-\frac{V}{2}.
\label{eq:sym}
\end{equation}

The height without a voltage is 0.527 V. Half of the applied voltage lowers the barrier from side 1, and the other half raises it from side 2.

\emph{Corrections.} Let $W=2L+N_s/N_D$ be the distance between the neutral contacts. Equation~\eqref{eq:n1} gives
\begin{equation}
n_1=\frac{N_s}{2}-\frac{\varepsilon V}{qW},\qquad
n_2=\frac{N_s}{2}+\frac{\varepsilon V}{qW}.
\end{equation}

Insert these shares into Eq.~\eqref{eq:full} and sort by powers of $V$:
\begin{equation}
\phi_1=\frac{qN_s}{2\varepsilon}\left(L+\frac{N_s}{4N_D}-\frac{t}{4}\right)
-\frac{V}{2}
+\frac{\varepsilon V^2}{2qW^2}\left(\frac{1}{N_D}+\frac{t}{N_s}\right).
\label{eq:final}
\end{equation}

The limit $N_D\to\infty$, $t\to0$ restores Eq.~\eqref{eq:sym}. The linear term contains neither $N_D$ nor $t$: by symmetry the slope at $V=0$ remains $-1/2$. The quadratic term is positive, so the barrier seen from side 1 falls more slowly as $V$ grows from zero.

\emph{Numbers.} The columns give $\phi_1$ in volts for the ideal triangle, for a thin sheet with depleted contacts ($t=0$), and for the full Eq.~\eqref{eq:final}.

\begin{center}
\begin{tabular}{cccc}
$V$ (V) & ideal & depleted contacts & full model \\ \hline
0 & 0.527 & 0.547 & 0.536 \\
0.2 & 0.427 & 0.448 & 0.437 \\
0.4 & 0.327 & 0.349 & 0.340
\end{tabular}
\end{center}

At $V=0$ each contact is depleted over $N_s/(2N_D)=$ 3.75 nm. Half of this width, 1.88 nm, is added to $L$ in the height. The thickness of the acceptor layer removes $t/4=$ 1 nm. The two corrections have opposite signs and cancel at $V=0$ for $t=N_s/N_D$, which means an acceptor density $N_s/t$ equal to $N_D$. In this model $t$ is smaller than $N_s/N_D$, so the net correction raises the barrier.

At $V=$ 0.4 V the depleted widths are 2.43 nm on side 1 and 5.07 nm on side 2. The positive contact has the wider zone because it holds the larger share of the charge.

\emph{Voltage range.} For ideal contacts, Eq.~\eqref{eq:range} places the end of the barrier at $V=qN_sL/\varepsilon=$ 1.054 V. Both voltages in the table lie below it. With depleted contacts the limit is higher, at 1.134 V.

\emph{Absence of holes.} The band gap is $E_g=$ 1.42 eV (compiled value, Wing 2021). Assume that the Fermi level in the contacts coincides with their conduction band edge. At $V=0$ it is flat through the diode. At the barrier top the valence band edge then lies below it by
\begin{equation}
E_F-E_v=E_g-q\phi_1 ,
\end{equation}
which is 0.884 eV with the height of the full model. Fermi statistics gives the probability that a state at this edge is empty:
\begin{equation}
p=\frac{1}{1+\exp\left[(E_g-q\phi_1)/(k_BT)\right]} .
\end{equation}

Its value is 1.4 × 10⁻¹⁵. In this model the valence states at the sheet are filled, in agreement with the premise that no holes compensate the acceptors.